# Capacity lost per lithium lost between fixed cutoff voltages: verification in Python

```python
# Result under test: for a cell cycled between fixed cutoff voltages,
#   rho = dQ/dL = lam_c - lam_d,   lam = s_p / (s_p + s_n)
# Q: capacity; L: lithium inventory (both mAh/cm2); c, d: charged, discharged end
# s_p, s_n: minus the slope of potential against lithium content for the
# positive and negative electrode. Potentials are against lithium metal.
# Endpoints come from inverted electrode curves and a root search in content;
# finite differences of those endpoints are compared with the slope formulas.
import math
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e, N_A

# each step: (fraction of host capacity, centre in V, width in V)
OXIDE = [(0.15, 3.60, 0.025), (0.30, 3.75, 0.035),
         (0.25, 3.90, 0.090), (0.30, 4.20, 0.140)]
GRAPHITE = [(0.50, 0.09, 0.004), (0.25, 0.13, 0.006),
            (0.20, 0.21, 0.020), (0.05, 0.30, 0.060)]
SILICON = [(0.50, 0.18, 0.050), (0.50, 0.38, 0.080)]
HOST_P, HOST_N, L0 = 5.0, 4.8, 4.4
VMAX, VMIN, HALF_GAP, LOSS = 4.2, 3.0, 0.10, 0.5


def content(steps, U):
    return sum(0.5 * C * (1 - math.tanh((U - U0) / (2 * w)))
               for C, U0, w in steps)


def diff_capacity(steps, U):
    return sum(C * (1 - math.tanh((U - U0) / (2 * w))**2) / (4 * w)
               for C, U0, w in steps)


def potential(steps, n):
    return brentq(lambda U: content(steps, U) - n, -3.0, 8.0, xtol=1e-14)


def solve_end(Up, Un, L, V, lo, hi):
    return brentq(lambda n: Up(L - n) - Un(n) - V, lo, hi, xtol=1e-14)


class Cell:
    def __init__(self, si, host_n=HOST_N, gap=HALF_GAP, warm=1.0):
        self.host_n = host_n
        self.pos = [(HOST_P * x, u, w * warm) for x, u, w in OXIDE]
        self.neg = {}
        for end, shift in (("c", -gap), ("d", gap)):
            g = [(host_n * (1 - si) * x, u, w * warm) for x, u, w in GRAPHITE]
            s = [(host_n * si * x, u + shift, w * warm) for x, u, w in SILICON]
            self.neg[end] = g + s

    def Up(self, n):
        return potential(self.pos, n)

    def Un(self, n, end):
        return potential(self.neg[end], n)

    def limits(self, L):
        return max(0.0, L - HOST_P) + 1e-9, min(self.host_n, L) - 1e-9

    def n_end(self, L, V, end):
        return solve_end(self.Up, lambda n: self.Un(n, end), L, V,
                         *self.limits(L))

    def Q(self, L, vmax=VMAX, vmin=VMIN):
        return self.n_end(L, vmax, "c") - self.n_end(L, vmin, "d")

    def local(self, L, V, end):
        n = self.n_end(L, V, end)
        up, un = self.Up(L - n), self.Un(n, end)
        sp = 1 / diff_capacity(self.pos, up)
        sn = 1 / diff_capacity(self.neg[end], un)
        return dict(n=n, up=up, un=un, sp=sp, sn=sn, lam=sp / (sp + sn))

    def rho(self, L, vmax=VMAX, vmin=VMIN):
        return self.local(L, vmax, "c")["lam"] - self.local(L, vmin, "d")["lam"]


def slope(f, x, h=1e-4):
    return (f(x + h) - f(x - h)) / (2 * h)


for name, steps in (("oxide", OXIDE), ("graphite", GRAPHITE),
                    ("silicon mean", SILICON)):
    assert abs(sum(s[0] for s in steps) - 1) < 1e-12
    for x, u, w in steps:
        print(f"{name} step: share {x:.2f}, {u:.2f} V, width {1e3*w:.0f} mV")
print(f"host capacity pos, neg: {HOST_P:.1f}, {HOST_N:.1f} mAh/cm2")
print(f"inventory L: {L0:.1f} mAh/cm2; lithium lost: {LOSS:.1f} mAh/cm2")
print(f"cutoffs: {VMIN:.1f} and {VMAX:.1f} V")
print(f"silicon branch shift: -/+ {1e3*HALF_GAP:.0f} mV on charge/discharge")

cells = {"graphite": Cell(0.0), "blend 50%": Cell(0.5), "silicon": Cell(1.0)}
rhos, drops = {}, {}
nodes, weights = np.polynomial.legendre.leggauss(24)
for name, cell in cells.items():
    c, d = cell.local(L0, VMAX, "c"), cell.local(L0, VMIN, "d")
    rho = c["lam"] - d["lam"]
    # total derivative, and the separate shares of the two lithium reserves
    assert abs(slope(cell.Q, L0) - rho) < 2e-5
    assert abs(slope(lambda L: cell.n_end(L, VMIN, "d"), L0) - d["lam"]) < 2e-5
    pos_left = lambda L: L - cell.n_end(L, VMAX, "c")
    assert abs(slope(pos_left, L0) - (1 - c["lam"])) < 2e-5
    # rise of the positive potential at the charged cutoff per lithium lost
    rise = -slope(lambda L: cell.Up(pos_left(L)), L0)
    assert abs(rise - c["sp"] * c["sn"] / (c["sp"] + c["sn"])) < 2e-5
    # response of capacity to each cutoff
    dtop = slope(lambda v: cell.Q(L0, vmax=v), VMAX)
    dbot = slope(lambda v: cell.Q(L0, vmin=v), VMIN)
    assert abs(dtop * (c["sp"] + c["sn"]) - 1) < 1e-4
    assert abs(dbot * (d["sp"] + d["sn"]) + 1) < 1e-4
    # finite loss against the integral of rho
    aged = L0 - LOSS
    drop = cell.Q(L0) - cell.Q(aged)
    integral = 0.5 * LOSS * sum(
        w * cell.rho(aged + 0.5 * LOSS * (1 + x)) for x, w in zip(nodes, weights))
    assert abs(drop - integral) < 1e-5
    ca, da = cell.local(aged, VMAX, "c"), cell.local(aged, VMIN, "d")
    assert c["un"] > 0 and ca["un"] > 0
    rhos[name], drops[name] = rho, drop
    for label, p in (("charged", c), ("discharged", d)):
        print(f"{name} {label}: U_p {p['up']:.3f}, U_n {p['un']:.3f} V")
        print(f"  s_p {p['sp']:.4f}, s_n {p['sn']:.4f} V cm2/mAh,"
              f" lam {p['lam']:.3f}")
    print(f"  Q {cell.Q(L0):.3f} mAh/cm2, rho {rho:.3f};"
          f" rho after loss {ca['lam']-da['lam']:.3f}")
    print(f"  capacity lost {drop:.3f}, hidden {LOSS-drop:.3f} mAh/cm2")
    print(f"  paid by neg {d['n']-da['n']:.3f},"
          f" by pos {pos_left(L0)-pos_left(aged):.3f} mAh/cm2")
    print(f"  rise of charged U_p after loss: {1e3*(ca['up']-c['up']):.1f} mV")

assert rhos["graphite"] > rhos["blend 50%"] > rhos["silicon"]
si = cells["silicon"]
assert si.rho(L0 - LOSS) > si.rho(L0)
hidden = LOSS - drops["silicon"]
print(f"silicon hidden lithium: {hidden*3.6/(e*N_A)*1e6:.2f} umol/cm2")
print(f"silicon loss estimated as dQ/rho: "
      f"{drops['silicon']/rhos['silicon']:.3f} mAh/cm2")

scan = []
for v in (3.2, 2.8, 2.5):
    r = si.rho(L0, vmin=v)
    assert abs(slope(lambda L: si.Q(L, vmin=v), L0) - r) < 2e-5
    scan.append(r)
    print(f"silicon, lower cutoff {v:.1f} V: rho {r:.3f}")
assert scan[0] < rhos["silicon"] < scan[1] < scan[2]

# Tilt the negative curve about one endpoint: same endpoint, steeper slope.
TILT = 0.05
tilted = {}
for end, V in (("c", VMAX), ("d", VMIN)):
    n0 = si.n_end(L0, V, end)
    steep = lambda n: si.Un(n, end) - TILT * (n - n0)
    lam = slope(lambda L: solve_end(si.Up, steep, L, V, *si.limits(L)), L0)
    other = si.local(L0, VMIN if end == "c" else VMAX,
                     "d" if end == "c" else "c")["lam"]
    tilted[end] = lam - other if end == "c" else other - lam
assert tilted["c"] < rhos["silicon"] < tilted["d"]
print(f"silicon steeper by {TILT:.2f} V cm2/mAh at one end only:")
print(f"  rho {tilted['c']:.3f} (top), {tilted['d']:.3f} (bottom)")

# Straight-line electrodes: inventory loss leaves capacity unchanged.
line_p, line_n = (lambda n: 4.5 - 0.2 * n), (lambda n: 0.6 - 0.1 * n)
line_Q = [solve_end(line_p, line_n, L, VMAX, 0, L)
          - solve_end(line_p, line_n, L, VMIN, 0, L) for L in (4.8, 4.6)]
assert abs(line_Q[0] - line_Q[1]) < 1e-10
print(f"straight lines, L 4.8 and 4.6: Q {line_Q[0]:.3f}, {line_Q[1]:.3f}"
      " mAh/cm2")

# Large lithium reserve in an oversized silicon electrode.
RICH_L, RICH_HOST = 6.6, 7.5
rich = Cell(1.0, host_n=RICH_HOST)
rich_rho = rich.rho(RICH_L)
assert rich.local(RICH_L, VMAX, "c")["un"] > 0
assert rich_rho < 0 and abs(slope(rich.Q, RICH_L) - rich_rho) < 2e-5
print(f"lithium-rich cell (L {RICH_L}, neg host {RICH_HOST} mAh/cm2):"
      f" rho {rich_rho:.3f}")

# Sizes of neglected effects for the silicon cell.
POL, GROWTH, SI_LOSS, WARM, OVERHANG = 0.05, 0.01, 0.05, 20.0, 0.04
THERMAL_SHIFT = 2e-4 * WARM  # assumed 0.2 mV/K fall of cell voltage on warming
print("neglected effects, silicon cell:")
print(f"  {1e3*POL:.0f} mV polarization at each end:"
      f" rho {si.rho(L0, VMAX-POL, VMIN+POL):.3f}")
growth_loss = si.Q(L0) - si.Q(L0, VMAX - GROWTH, VMIN + GROWTH)
print(f"  {1e3*GROWTH:.0f} mV growth at each end:"
      f" Q loss {growth_loss:.3f} mAh/cm2")
less_si = Cell(1.0, host_n=HOST_N * (1 - SI_LOSS))
print(f"  {100*SI_LOSS:.0f}% silicon lost at fixed L: Q change"
      f" {less_si.Q(L0)-si.Q(L0):+.3f} mAh/cm2")
warm = Cell(1.0, warm=1 + WARM / 298.15)
print(f"  {WARM:.0f} K warmer (widths ~ T, {1e3*THERMAL_SHIFT:.0f} mV voltage fall):"
      f" rho {warm.rho(L0, VMAX+THERMAL_SHIFT, VMIN+THERMAL_SHIFT):.3f}")
print(f"  {100*OVERHANG:.0f}% overhang, largest uptake:"
      f" {OVERHANG*si.n_end(L0, VMAX, 'c'):.3f} mAh/cm2")
print(f"  no silicon hysteresis: rho {Cell(1.0, gap=0.0).rho(L0):.3f}")
print("all good")
```

It prints:

```
oxide step: share 0.15, 3.60 V, width 25 mV
oxide step: share 0.30, 3.75 V, width 35 mV
oxide step: share 0.25, 3.90 V, width 90 mV
oxide step: share 0.30, 4.20 V, width 140 mV
graphite step: share 0.50, 0.09 V, width 4 mV
graphite step: share 0.25, 0.13 V, width 6 mV
graphite step: share 0.20, 0.21 V, width 20 mV
graphite step: share 0.05, 0.30 V, width 60 mV
silicon mean step: share 0.50, 0.18 V, width 50 mV
silicon mean step: share 0.50, 0.38 V, width 80 mV
host capacity pos, neg: 5.0, 4.8 mAh/cm2
inventory L: 4.4 mAh/cm2; lithium lost: 0.5 mAh/cm2
cutoffs: 3.0 and 4.2 V
silicon branch shift: -/+ 100 mV on charge/discharge
graphite charged: U_p 4.288, U_n 0.088 V
  s_p 0.3830, s_n 0.0070 V cm2/mAh, lam 0.982
graphite discharged: U_p 3.617, U_n 0.617 V
  s_p 0.1197, s_n 49.3655 V cm2/mAh, lam 0.002
  Q 3.861 mAh/cm2, rho 0.980; rho after loss 0.982
  capacity lost 0.491, hidden 0.009 mAh/cm2
  paid by neg 0.001, by pos 0.009 mAh/cm2
  rise of charged U_p after loss: 3.3 mV
blend 50% charged: U_p 4.284, U_n 0.084 V
  s_p 0.3788, s_n 0.0189 V cm2/mAh, lam 0.952
blend 50% discharged: U_p 3.636, U_n 0.636 V
  s_p 0.1423, s_n 0.6013 V cm2/mAh, lam 0.191
  Q 3.701 mAh/cm2, rho 0.761; rho after loss 0.876
  capacity lost 0.406, hidden 0.094 mAh/cm2
  paid by neg 0.077, by pos 0.017 mAh/cm2
  rise of charged U_p after loss: 6.7 mV
silicon charged: U_p 4.254, U_n 0.054 V
  s_p 0.3518, s_n 0.0780 V cm2/mAh, lam 0.819
silicon discharged: U_p 3.651, U_n 0.651 V
  s_p 0.1593, s_n 0.3513 V cm2/mAh, lam 0.312
  Q 3.516 mAh/cm2, rho 0.507; rho after loss 0.696
  capacity lost 0.299, hidden 0.201 mAh/cm2
  paid by neg 0.117, by pos 0.084 mAh/cm2
  rise of charged U_p after loss: 30.5 mV
silicon hidden lithium: 7.49 umol/cm2
silicon loss estimated as dQ/rho: 0.591 mAh/cm2
silicon, lower cutoff 3.2 V: rho 0.438
silicon, lower cutoff 2.8 V: rho 0.770
silicon, lower cutoff 2.5 V: rho 0.817
silicon steeper by 0.05 V cm2/mAh at one end only:
  rho 0.421 (top), 0.534 (bottom)
straight lines, L 4.8 and 4.6: Q 4.000, 4.000 mAh/cm2
lithium-rich cell (L 6.6, neg host 7.5 mAh/cm2): rho -0.060
neglected effects, silicon cell:
  50 mV polarization at each end: rho 0.434
  10 mV growth at each end: Q loss 0.043 mAh/cm2
  5% silicon lost at fixed L: Q change -0.028 mAh/cm2
  20 K warmer (widths ~ T, 4 mV voltage fall): rho 0.504
  4% overhang, largest uptake: 0.151 mAh/cm2
  no silicon hysteresis: rho 0.694
all good
```
